# The One-Third Law for Donors Compensated by Triply Negative Cation Vacancies: verification in Python

```python
"""
Result under test: donors (density N_D) compensated in equilibrium by isolated
triply negative cation vacancies obey  n + 3 K n^3 = N_D,  and therefore
n ~ (n_star^2 N_D)^(1/3), n_star = (3K)^(-1/2), when n_star << n << N_c,
the vacancies are dilute and Coulomb interactions between the charged defects
shift the vacancy energy by much less than kT. The example doesn't meet the
last condition: with relative permittivity 10 the Debye-Hueckel shift is about
2 kT at N_D = 5e18, where its one-third regime begins, and about 10 kT at 1e20.
Its densities there test the ideal model and don't predict a real material.
n: electron density; N_c: effective conduction-band density of states;
K = g N_s exp(-E_V/kT)/N_c^3; N_s: cation-site density; g: degeneracy;
E_V: formation energy of V(3-) with the Fermi level at the band edge E_c.
eta = (E_F - E_c)/kT. Densities are in cm^-3, energies in eV.
All material parameters are round model values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gammaln

T = 1300.0
mass_e, mass_h = 0.3, 1.0
N_s, E_V, g = 4e22, -0.2, 1.0
gap, donor_depth = 5.0, 0.03
level_23, g2 = 1.0, 6.0       # (2-/3-) level below E_c; V(2-) degeneracy
pair_binding, pair_sites = 1.0, 12
kT = const.k * T / const.e


def band_density(mass):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 * 1e-6


N_c, N_v = band_density(mass_e), band_density(mass_h)
K = g * N_s * np.exp(-E_V / kT) / N_c**3
n_star = (3 * K)**-0.5


def n_cubic(N_D):
    d = N_D / n_star
    return n_star * 2 / np.sqrt(3) * np.sinh(np.arcsinh(1.5 * np.sqrt(3) * d) / 3)


def n_law(N_D):
    return (n_star**2 * N_D)**(1 / 3)


def exponent_cubic(N_D):
    x2 = (n_cubic(N_D) / n_star)**2
    return (1 + x2) / (1 + 3 * x2)


def n_partition_sum(N_D, donors=1000000):
    """Canonical mean electron density in a box holding a given donor number.
    Each state has v vacancies and donors - 3v classical band electrons."""
    volume = donors / N_D
    v = np.arange(donors // 3 + 1)
    electrons = donors - 3 * v
    sites = N_s * volume
    placements = np.concatenate(([0.0], np.cumsum(np.log(sites - v[:-1]))))
    log_weight = (placements - gammaln(v + 1) + v * (np.log(g) - E_V / kT)
                  + electrons * np.log(N_c * volume) - gammaln(electrons + 1))
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * electrons) / np.sum(weight) / volume


def fermi_half(eta):
    """Normalized Fermi integral: n / N_c for a parabolic band."""
    top = np.sqrt(max(eta, 0.0) + 40)
    value = quad(lambda t: t * t * expit(eta - t * t), 0, top,
                 epsabs=1e-14, epsrel=1e-11, limit=200)[0]
    return 4 / np.sqrt(np.pi) * value


def log_slope(function, value, step=0.02):
    up, down = value * np.exp(step), value * np.exp(-step)
    return np.log(function(up) / function(down)) / (2 * step)


def full_terms(eta, N_D):
    """Fermi statistics, site blocking, V(2-), holes and neutral donors."""
    n = N_c * fermi_half(eta)
    w3 = g * np.exp(-E_V / kT + 3 * eta)
    w2 = w3 * g2 / g * np.exp(-eta - level_23 / kT)
    v3, v2 = N_s * w3 / (1 + w3 + w2), N_s * w2 / (1 + w3 + w2)
    holes = N_v * np.exp(-eta - gap / kT)
    ionized = N_D / (1 + 2 * np.exp(eta + donor_depth / kT))
    return n, v3, v2, holes, ionized


def full_solution(N_D):
    def charge(eta):
        n, v3, v2, holes, ionized = full_terms(eta, N_D)
        return (n + 3 * v3 + 2 * v2 - holes - ionized) / N_D
    eta = brentq(charge, -15, 0, xtol=1e-12)
    return full_terms(eta, N_D)


# Canonical sum against the cubic and its local exponent.
dopings = [1e17, 1e18, 1e19, 1e20]
sums = [n_partition_sum(N_D) for N_D in dopings]
for N_D, n_sum in zip(dopings, sums):
    # Remaining differences: finite box and a small occupied-site fraction.
    assert abs(n_sum / n_cubic(N_D) - 1) < 1e-3
sum_exponent = log_slope(n_partition_sum, 1e20, 0.05)
assert abs(sum_exponent - exponent_cubic(1e20)) < 1e-3

# Bounds for the scaled cubic, using independently found roots.
for d in np.logspace(-3, 3, 25):
    root = brentq(lambda x: x + x**3 - d, 0, d + 1, xtol=1e-14, rtol=1e-14)
    u = d**(1 / 3)
    assert u - 1 / (3 * u) < root < u
    assert abs(n_cubic(d * n_star) / n_star / root - 1) < 1e-10

# Third term of the large-doping series.
mp.mp.dps = 50
u_big = mp.mpf(100)
root_big = mp.findroot(lambda x: x + x**3 - u_big**3, u_big)
series_coefficient = (root_big - u_big + 1 / (3 * u_big)) * u_big**5
assert abs(series_coefficient * 81 - 1) < 1e-3

# Degeneracy changes the exponent in the compensated regime. These exponents
# assume dilute vacancies; site blocking is left out.


def exponent_fermi(eta, step=1e-3):
    return np.log(fermi_half(eta + step) / fermi_half(eta - step)) / (6 * step)


eta_weak, eta_strong = np.log(0.2), 30.0
ratio_weak = fermi_half(eta_weak)
weak_numeric = exponent_fermi(eta_weak)
weak_formula = 1 / (3 * (1 + ratio_weak / np.sqrt(8)))
strong_numeric = exponent_fermi(eta_strong)
strong_formula = 1 / (2 * eta_strong)
assert abs(weak_numeric - weak_formula) < 1e-3
assert abs(strong_numeric / strong_formula - 1) < 0.01

# Combined effect of the terms in full_terms. Coulomb interactions and pairing
# are left out. Most of the change at 1e20 comes from the fixed donor level,
# which screening may remove at such a doping.
full = [full_solution(N_D) for N_D in dopings]
full_exponent = log_slope(lambda N_D: full_solution(N_D)[0], 1e20)
assert abs(full[-1][0] / n_cubic(1e20) - 1) < 0.10
assert abs(full_exponent - 1 / 3) < 0.03
assert full[-1][3] < 1e-6 * full[-1][0]

# Donor-vacancy pairing with at most one donor per vacancy: solve neutrality and
# donor conservation together. At N_D = 1e20 K_pair times the free-donor density
# is about 150, so vacancies would probably bind more donors. The saturation and
# the small exponent there are results of the one-donor restriction.
K_pair = pair_sites / N_s * np.exp(pair_binding / kT)


def n_with_pairs(N_D):
    def electrons(free):
        return brentq(lambda y: (y * free + K * (y * free)**3
                                 * (3 + 2 * K_pair * free)) / free - 1,
                      0, 1, xtol=1e-15) * free

    def conservation(free):
        return free * (1 + K * K_pair * electrons(free)**3) / N_D - 1
    free = brentq(conservation, N_D * 1e-3, N_D, rtol=1e-13)
    return electrons(free)


n_saturated = (2 * K * K_pair)**(-1 / 3)
pair_exponent = log_slope(n_with_pairs, 1e20)
assert abs(n_with_pairs(1e20) / n_saturated - 1) < 0.01
assert abs(pair_exponent) < 0.02

print(f"temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"electron mass = {mass_e} m_e; hole mass = {mass_h} m_e")
print(f"cation-site density N_s = {N_s:.2e} cm^-3; g = {g:.0f}")
print(f"E_V at band edge = {E_V:.2f} eV")
print(f"N_c = {N_c:.4e} cm^-3")
print(f"K = {K:.4e} cm^6")
print(f"crossover density n_star = {n_star:.4e} cm^-3")
print(f"n_star/N_c = {n_star / N_c:.5f}")
E_limit = kT * np.log(3 * g * N_s / N_c)
print(f"E_V at which n_star = N_c: {E_limit:.3f} eV")
print("Table: densities in cm^-3; exponent has no unit")
print("N_D | n cubic | n law | n partition sum | n fuller model")
for N_D, n_sum, terms in zip(dopings, sums, full):
    print(f"{N_D:.1e} | {n_cubic(N_D):.4e} | {n_law(N_D):.4e} | "
          f"{n_sum:.4e} | {terms[0]:.4e}")
print("N_D | V(3-) from cubic | exponent from cubic | n/n_star")
for N_D in dopings:
    n = n_cubic(N_D)
    print(f"{N_D:.1e} | {K * n**3:.4e} | {exponent_cubic(N_D):.4f} | "
          f"{n / n_star:.4f}")
n_top = n_cubic(1e20)
print("At N_D = 1e20 cm^-3:")
print(f"  n/N_c = {n_top / N_c:.4f}")
print(f"  E_F - E_c = {kT * np.log(n_top / N_c):.4f} eV")
print(f"  V(3-) formation energy = {E_V - 3 * kT * np.log(n_top / N_c):.4f} eV")
print(f"  vacancy site fraction = {K * n_top**3 / N_s:.3e}")
print(f"  law relative excess over cubic = {100 * (n_law(1e20) / n_top - 1):.3f} %")
print(f"  exponent from partition sum = {sum_exponent:.4f}")
print(f"  exponent from fuller model = {full_exponent:.4f}")
print(f"  fuller/cubic density ratio = {full[-1][0] / n_top:.4f}")
print(f"  fuller-model V(2-)/V(3-) = {full[-1][2] / full[-1][1]:.4f}")
print(f"  fuller-model ionized donor fraction = {full[-1][4] / 1e20:.4f}")
print(f"  fuller-model hole density = {full[-1][3]:.2e} cm^-3")
print(f"fuller model inputs: gap {gap} eV, donor depth {donor_depth} eV")
print(f"  (2-/3-) level {level_23} eV below E_c, V(2-) degeneracy {g2:.0f}")
print(f"series coefficient of u^-5 = {float(series_coefficient):.7f}")
print(f"weak degeneracy: n/N_c = {ratio_weak:.4f}, exponent numeric "
      f"{weak_numeric:.5f}, formula {weak_formula:.5f}")
print(f"strong degeneracy: eta = {eta_strong:.0f}, exponent numeric "
      f"{strong_numeric:.5f}, formula {strong_formula:.5f}")
print(f"pair binding = {pair_binding} eV; neighbour sites = {pair_sites}")
print(f"pairing constant K_p = {K_pair:.4e} cm^3")
print(f"n with pairs at N_D 1e19 = {n_with_pairs(1e19):.4e} cm^-3")
print(f"n with pairs at N_D 1e20 = {n_with_pairs(1e20):.4e} cm^-3")
print(f"pairing saturation density = {n_saturated:.4e} cm^-3")
print(f"pairing exponent at N_D 1e20 = {pair_exponent:.5f}")
print("tests ok")
```

It prints:

```
temperature = 1300 K; kT = 0.11203 eV
electron mass = 0.3 m_e; hole mass = 1.0 m_e
cation-site density N_s = 4.00e+22 cm^-3; g = 1
E_V at band edge = -0.20 eV
N_c = 3.7195e+19 cm^-3
K = 4.6339e-36 cm^6
crossover density n_star = 2.6820e+17 cm^-3
n_star/N_c = 0.00721
E_V at which n_star = N_c: 0.905 eV
Table: densities in cm^-3; exponent has no unit
N_D | n cubic | n law | n partition sum | n fuller model
1.0e+17 | 8.9900e+16 | 1.9304e+17 | 8.9900e+16 | 8.7823e+16
1.0e+18 | 3.5865e+17 | 4.1589e+17 | 3.5865e+17 | 3.4845e+17
1.0e+19 | 8.6925e+17 | 8.9600e+17 | 8.6927e+17 | 8.3885e+17
1.0e+20 | 1.9180e+18 | 1.9304e+18 | 1.9185e+18 | 1.8039e+18
N_D | V(3-) from cubic | exponent from cubic | n/n_star
1.0e+17 | 3.3668e+15 | 0.8319 | 0.3352
1.0e+18 | 2.1378e+17 | 0.4381 | 1.3372
1.0e+19 | 3.0436e+18 | 0.3538 | 3.2410
1.0e+20 | 3.2694e+19 | 0.3377 | 7.1511
At N_D = 1e20 cm^-3:
  n/N_c = 0.0516
  E_F - E_c = -0.3321 eV
  V(3-) formation energy = 0.7964 eV
  vacancy site fraction = 8.174e-04
  law relative excess over cubic = 0.648 %
  exponent from partition sum = 0.3379
  exponent from fuller model = 0.3212
  fuller/cubic density ratio = 0.9405
  fuller-model V(2-)/V(3-) = 0.0162
  fuller-model ionized donor fraction = 0.8858
  fuller-model hole density = 1.90e+02 cm^-3
fuller model inputs: gap 5.0 eV, donor depth 0.03 eV
  (2-/3-) level 1.0 eV below E_c, V(2-) degeneracy 6
series coefficient of u^-5 = 0.0123461
weak degeneracy: n/N_c = 0.1872, exponent numeric 0.31274, formula 0.31264
strong degeneracy: eta = 30, exponent numeric 0.01664, formula 0.01667
pair binding = 1.0 eV; neighbour sites = 12
pairing constant K_p = 2.2588e-18 cm^3
n with pairs at N_D 1e19 = 3.4608e+17 cm^-3
n with pairs at N_D 1e20 = 3.6100e+17 cm^-3
pairing saturation density = 3.6284e+17 cm^-3
pairing exponent at N_D 1e20 = 0.00504
tests ok
```
